## Appendix: Wulff shape of an anatase bipyramid

### Problem

A TiO₂ anatase crystal of volume $V=$ 8000 nm³ is a convex polyhedron whose possible facets are the two {001} and the eight {101} planes. The tetragonal lattice constants are $a=$ 3.7845 Å and $c=$ 9.5143 Å (room temperature, listed by Horn 1972). The surface free energies per area are assumed model parameters, independent of size: $\gamma_{001}=$ 0.9 J/m² and $\gamma_{101}=$ 0.5 J/m². Edge and corner energies are set to zero.

Find the facet distances $h_i$ from the centre, the edge lengths, the total surface energy $E$, and the driving force $\Delta\mu$ at which the crystal is in equilibrium with a large surrounding phase at fixed temperature and pressure. Here $\Delta\mu$ is the chemical potential in that phase minus that in the bulk crystal, per conventional cell of volume $\Omega=a^2c$.

### Solution

**Wulff theorem.** Let $W$ be the polyhedron whose facet planes lie at distances $\gamma_i$ from a point $O$, and let $v$ be its volume, in (J/m²)³. Let all ten facets be present in $W$. For a convex crystal with facet areas $A_i$ along the same normals, Minkowski's first inequality reads

$$\frac13\sum_i\gamma_iA_i\ \ge\ v^{1/3}V^{2/3},$$

with equality if and only if the crystal is a scaled and shifted copy of $W$. The minimum of $E=\sum_i\gamma_iA_i$ at fixed $V$ therefore has

$$\frac{h_i}{\gamma_i}=L=\left(\frac Vv\right)^{1/3},\qquad E=3v^{1/3}V^{2/3}=3vL^2,$$

with all $h_i$ measured from one common point.

At fixed $\Delta\mu$, the free energy of forming the crystal is $G(V)=3v^{1/3}V^{2/3}-V\Delta\mu/\Omega$. Setting $dG/dV=0$ gives

$$\frac{\Delta\mu}{\Omega}=2\left(\frac vV\right)^{1/3}=\frac2L,\qquad h_i=\frac{2\Omega\gamma_i}{\Delta\mu}.$$

Since $d^2G/dV^2<0$, this equilibrium is unstable against growth and shrinkage.

**Geometry of $W$.** The (101) normal is parallel to $(1/a,0,1/c)$, so its angle $\theta$ to the $c$ axis obeys $\tan\theta=c/a$, and $\theta=$ 68.31°. The square cross-section of $W$ has half-width $p$ at the equator and $q$ at the {001} facets:

$$p=\frac{\gamma_{101}}{\sin\theta},\qquad q=\frac{\gamma_{101}-\gamma_{001}\cos\theta}{\sin\theta}.$$

These are $p=$ 0.538 J/m² and $q=$ 0.180 J/m². Since $q>0$, the {001} facets are present. Two frustums of height $\gamma_{001}$ give

$$v=\frac83\gamma_{001}(p^2+pq+q^2),$$

that is, $v=$ 1.01 (J/m²)³.

Each slanted edge between neighbouring {101} facets runs from an equatorial corner to a {001} corner, over a height $\gamma_{001}$ and a horizontal distance $\sqrt2\,(p-q)$. Its length in $W$ is therefore

$$s=\sqrt{\gamma_{001}^2+2(p-q)^2}.$$

**Results.** The scale factor is $L=(V/v)^{1/3}=$ 20.0 nm/(J/m²). Hence:

| Quantity | Value |
|---|---|
| $h_{001}=L\gamma_{001}$ | 18.0 nm |
| $h_{101}=L\gamma_{101}$ | 9.98 nm |
| equatorial edge $2pL$ | 21.5 nm |
| {001} edge $2qL$ | 7.19 nm |
| slanted {101}/{101} edge $sL$ | 20.6 nm |
| $E=3vL^2$ | 1.20 × 10⁻¹⁵ J |
| $\Omega=a^2c$ | 0.136 nm³ |
| $\Delta\mu=2\Omega/L$ | 85.2 meV per cell |

**Check by areas.** The two {001} squares have total area $2(2qL)^2=$ 103 nm². The eight {101} trapezoids have slant height $h_{001}/\sin\theta$ and total area $8(p+q)L\,h_{001}/\sin\theta=$ 2220 nm². Their energies, 9.31 × 10⁻¹⁷ J and 1.11 × 10⁻¹⁵ J, add up to $E$.